## Surface and bulk Green functions of a semi-infinite lead by decimation

A conductor between two metallic contacts, or an adsorbate on a crystal face, is a finite region attached to a half-infinite periodic medium. If the finite region couples only to the outermost layer, the medium enters only through its Green function on that layer. That matrix is small, but it depends on arbitrarily deep layers, because a Bloch wave launched at the surface travels inward and must not return. With a complex energy $E+i\eta$ the wave is damped over a length $|v|/\eta$, where $v$ is its group velocity, so a slab much thicker than this imitates the half-infinite lead. For $E$ inside a band, where $v\neq0$, building the slab one layer at a time costs a number of matrix inversions proportional to $1/\eta$; band edges and gaps need fewer layers, as shown below. Lopez Sancho decimation doubles the thickness at each step, so that the cost is logarithmic in $1/\eta$.

### Conventions

The basis is orthonormal. The lead is divided into identical principal layers of $N$ orbitals, thick enough that only neighbouring layers couple. The on-site block $H_{00}$ is Hermitian, $H_{01}$ is the block $H_{n,n+1}$, and $H_{10}=H_{01}^\dagger$. The energy is $z=E+i\eta$ with $\eta>0$, and $G=(z-H)^{-1}$. Norms are spectral norms; for Hermitian $H$, $\|(z-H)^{-1}\|\le 1/\eta$, and the same holds for any block of it. Lengths are counted in layers, so velocities $dE/dk$ are in eV·layer. The Bloch Hamiltonian is $H(k)=H_{00}+H_{01}e^{ik}+H_{10}e^{-ik}$, and $W$ is the distance from the lowest to the highest eigenvalue of $H(k)$ over all $k$, gaps included. The wanted $N\times N$ matrices are $g_R$, the block $G_{00}$ of the lead $n\ge0$; $g_L$, that of the lead $n\le0$; and $G_B$, that of the infinite crystal.

### The decimation step

Consider $(z-H)\psi=s$ for the lead $n\ge0$, whose solution for a unit source is a block column of $G$. Write it with general blocks,

$$(z-\epsilon^R)\psi_0=s_0+\alpha\psi_1,\qquad (z-\epsilon)\psi_n=s_n+\beta\psi_{n-1}+\alpha\psi_{n+1}\quad(n\ge1),\tag{1}$$

starting from $\alpha_0=H_{01}$, $\beta_0=H_{10}$, $\epsilon_0=\epsilon^R_0=H_{00}$. Let the source vanish on odd layers. With $g=(z-\epsilon)^{-1}$ the odd equations give $\psi_{n}=g(\beta\psi_{n-1}+\alpha\psi_{n+1})$. Insert this for $\psi_{n-1}$ and $\psi_{n+1}$ in the equation of an even layer $n\ge2$:

$$(z-\epsilon)\psi_n=s_n+\beta g(\beta\psi_{n-2}+\alpha\psi_n)+\alpha g(\beta\psi_n+\alpha\psi_{n+2}).$$

Moving the $\psi_n$ terms to the left gives $(z-\epsilon-\beta g\alpha-\alpha g\beta)\psi_n=s_n+\beta g\beta\,\psi_{n-2}+\alpha g\alpha\,\psi_{n+2}$. Layer 0 has a neighbour on the right only, so $(z-\epsilon^R-\alpha g\beta)\psi_0=s_0+\alpha g\alpha\,\psi_2$. The even layers again obey (1), with

$$\alpha_{i+1}=\alpha_ig_i\alpha_i,\quad \beta_{i+1}=\beta_ig_i\beta_i,\quad \epsilon_{i+1}=\epsilon_i+\alpha_ig_i\beta_i+\beta_ig_i\alpha_i,\quad \epsilon^R_{i+1}=\epsilon^R_i+\alpha_ig_i\beta_i .\tag{2}$$

In the lead $n\le0$ the end layer has a neighbour on the left only and keeps the other term, $\epsilon^L_{i+1}=\epsilon^L_i+\beta_ig_i\alpha_i$ with $\epsilon^L_0=H_{00}$. Adding the updates shows $\epsilon_i=\epsilon_i^R+\epsilon_i^L-H_{00}$ at every step. Since $g_i$ is not Hermitian, $\beta_i\neq\alpha_i^\dagger$ in general for $i\ge1$, and both must be carried. A step costs one inversion and six products: $g\alpha$, $g\beta$, and each of these multiplied from the left by $\alpha$ and by $\beta$. The iteration stops when $\max(\|\alpha_i\|,\|\beta_i\|)<\delta$.

### What the iterates are

Split any Hermitian $H$ into kept layers $K$ and eliminated layers $Q$, with the source on $K$. The $Q$ rows give $\psi_Q=(z-H_{QQ})^{-1}H_{QK}\psi_K$, and the $K$ rows then give the Schur complement formula

$$G_{KK}=\left[z-H_{KK}-H_{KQ}(z-H_{QQ})^{-1}H_{QK}\right]^{-1}.\tag{3}$$

After $i$ steps the kept layers are the multiples of $M=2^i$. The eliminated layers form disconnected slabs of $L=M-1$ layers, so $(z-H_{QQ})^{-1}$ is block diagonal with copies of $G^{(L)}$, the resolvent of an isolated slab with layers $1,\dots,L$. The renormalised system (1) and the bracket in (3) both map $\psi_K$ to an arbitrary source $s_K$, so both are the inverse of $G_{KK}$ and agree block by block. Layer 0 couples to slab layer 1 through $H_{01}$, and slab layer $L$ couples to layer $M$ through $H_{01}$. For $i\ge1$ therefore

$$\alpha_i=H_{01}G^{(L)}_{1L}H_{01},\quad \beta_i=H_{10}G^{(L)}_{L1}H_{10},\quad \epsilon^R_i=H_{00}+H_{01}G^{(L)}_{11}H_{10},\quad \epsilon^L_i=H_{00}+H_{10}G^{(L)}_{LL}H_{01}.\tag{4}$$

Now read (3) backwards. One layer with an $L$-layer slab on its right is the first layer of an $M$-layer slab, so $g_{R,i}\equiv(z-\epsilon_i^R)^{-1}=G^{(M)}_{11}$, and likewise $(z-\epsilon_i^L)^{-1}=G^{(M)}_{MM}$. One layer with a slab on each side is the centre of a slab of $2M-1$ layers, so $g_i=G^{(2M-1)}_{MM}$. This is the exact meaning of doubling. It also shows that every inversion in (2) exists for $\eta>0$, with $\|g_i\|\le1/\eta$.

### Limits and truncation error

Apply (3) to the lead $n\ge0$ with layer 0 kept. The eliminated part is the same lead shifted by one layer, so

$$g_R=(z-H_{00}-H_{01}g_RH_{10})^{-1},\qquad g_L=(z-H_{00}-H_{10}g_LH_{01})^{-1},\tag{5}$$

and for the infinite crystal, where removing layer 0 leaves one lead of each kind,

$$G_B=(z-H_{00}-H_{01}g_RH_{10}-H_{10}g_LH_{01})^{-1}=\int_0^{2\pi}\frac{dk}{2\pi}\,[z-H(k)]^{-1}.\tag{6}$$

The integral follows because Bloch waves $e^{ikn}$ block-diagonalise the infinite $H$, and $G_{00}$ is the average over $k$.

Define $\epsilon^R_\infty=z-g_R^{-1}$. In the renormalised system with the source on layer 0, the layers $M,2M,\dots$ are driven by $\beta_i\psi_0$ acting on layer $M$, so $\psi_M=X\beta_i\psi_0$, where $X$ is the first block of the inverse of the renormalised system on those layers. By (3), $X$ is the block $(M,M)$ of the resolvent of the lead $n\ge1$, so $\|X\|\le1/\eta$. The layer-0 equation becomes $(z-\epsilon_i^R-\alpha_iX\beta_i)\psi_0=s_0$, hence

$$\|\epsilon^R_\infty-\epsilon^R_i\|=\|\alpha_iX\beta_i\|\le\|\alpha_i\|\|\beta_i\|/\eta .\tag{7}$$

The same bound holds for $\epsilon^L$, and twice it for $\epsilon$, whose limit is $\epsilon_\infty=z-G_B^{-1}$ by (5), (6) and the sum rule. The identity $A^{-1}-B^{-1}=A^{-1}(B-A)B^{-1}$ gives $g_R-g_{R,i}=g_R\,\alpha_iX\beta_i\,g_{R,i}$, so the error of $g_{R,i}$ relative to $\|g_R\|$ is at most $\|\alpha_i\|\|\beta_i\|/\eta^2$. The error is quadratic in the couplings because a reflected wave crosses the slab twice.

### A bound on the number of steps

The bandwidth enters through the velocity. For a fixed unit vector $u$ put $h=u^\dagger H_{01}u=|h|e^{i\varphi}$. Then $u^\dagger H(k)u=u^\dagger H_{00}u+2|h|\cos(k+\varphi)$. An expectation value lies within the spectral range, and this one sweeps an interval $4|h|$, so $|h|\le W/4$. Its derivative obeys $|u^\dagger H'(k)u|\le2|h|\le W/2$. Since $H'(k)$ is Hermitian its norm is the largest such value, so $\|H'(k)\|\le W/2$, and by the Hellmann–Feynman theorem no band velocity exceeds $W/2$.

Write the slab Hamiltonian as $H_d+S+S^\dagger$, with $H_d$ the on-site blocks and $S$ the blocks $H_{01}$ at $(n,n+1)$. The Hermitian operator $J=i(S-S^\dagger)$ acts on Bloch waves of the infinite crystal as $i(H_{01}e^{ik}-H_{10}e^{-ik})=H'(k)$. Its slab version is a restriction to a subspace, so $\|J\|\le W/2$. The Combes–Thomas argument uses $D=\mathrm{diag}(e^{\mu n})$ with real $\mu$. The matrix $H_\mu=D^{-1}HD$ has blocks $e^{\mu(n-m)}H_{mn}$, so

$$H_\mu=H_d+e^{\mu}S+e^{-\mu}S^\dagger=H_d+\cosh\mu\,(S+S^\dagger)-i\sinh\mu\,J .$$

For a unit vector $\psi$ the first two terms have real expectation values, so $\mathrm{Im}\,\psi^\dagger(z-H_\mu)\psi=\eta+\sinh\mu\,\psi^\dagger J\psi\ge\eta-\tfrac{W}{2}|\sinh\mu|$. Choose $\sinh\mu=\eta/W$, which makes the right side $\eta/2$. The Cauchy–Schwarz inequality gives $\|(z-H_\mu)\psi\|\ge\eta/2$, so $\|(z-H_\mu)^{-1}\|\le2/\eta$. The $(1,L)$ block of $(z-H_\mu)^{-1}=D^{-1}G^{(L)}D$ is $e^{\mu(L-1)}G^{(L)}_{1L}$. Reversing the sign of $\mu$ treats $G^{(L)}_{L1}$. With $L-1=M-2$ and (4),

$$\|\alpha_i\|,\ \|\beta_i\|\le\frac{2\|H_{01}\|^2}{\eta}\,e^{-\mu(2^i-2)},\qquad \mu=\operatorname{asinh}(\eta/W),\quad i\ge1.\tag{8}$$

The right side reaches $\delta$ once $2^i\ge2+\mu^{-1}\ln(2\|H_{01}\|^2/\eta\delta)$. For $\eta\delta<2\|H_{01}\|^2$ the number of steps therefore obeys

$$n\le\left\lceil\log_2\!\left[2+\frac{\ln(2\|H_{01}\|^2/\eta\delta)}{\operatorname{asinh}(\eta/W)}\right]\right\rceil\approx\log_2\frac{W}{\eta}+\log_2\ln\frac{2\|H_{01}\|^2}{\eta\delta},\tag{9}$$

the last form holding for $\eta\ll W$. The bound holds at every $E$ and for singular $H_{01}$. The estimate $\log_2(W/\eta)$ alone omits the second term, which depends on the tolerance only through a double logarithm. Whether the first term is needed at all depends on $E$.

### The actual rate

In the lead $n\ge0$ with the source on layer 0, the layers beyond $n$ form a lead driven by $H_{10}\psi_n$, so $\psi_{n+1}=T\psi_n$ with $T=g_RH_{10}$. Then $T^n=G_{n0}\,g_R^{-1}$, and $G_{n0}\to0$ because a column of a bounded resolvent is square summable, so every eigenvalue $\lambda$ of $T$ has $|\lambda|<1$. Multiplying (5) by $g_R^{-1}$ from the left and $H_{10}$ from the right gives $(z-H_{00}-H_{01}T)T=H_{10}$. Applied to an eigenvector $u$ with $\lambda\ne0$ and divided by $\lambda$, this is the mode equation

$$(H_{00}+\lambda H_{01}+\lambda^{-1}H_{10})u=zu .\tag{10}$$

The same driving argument inside a slab gives $G^{(L)}_{n+1,1}=G^{(L-n)}_{11}H_{10}G^{(L)}_{n1}$, so $G^{(L)}_{L1}$ is a product of factors $G^{(m)}_{11}H_{10}$, $m=1,\dots,L-1$, times $G^{(L)}_{11}$. The resolvent identity for cutting the lead after $m$ layers, $g_R-G^{(m)}_{11}=G^{(m)}_{1m}H_{01}G_{m0}$, and the Combes–Thomas estimate show that the factors approach $T$ exponentially. Let $\rho$ be the largest $|\lambda|$. In a norm with $\|T\|\le\rho+\sigma$, which exists for each $\sigma>0$, factors $T+F_m$ have a product bounded by $(\rho+\sigma)^{L-1}\exp[\sum_m\|F_m\|/(\rho+\sigma)]$, and the sum converges. Thus $\beta_i$ falls at least as fast as the slowest right-decaying mode raised to the power $M$, and by the mirror argument $\alpha_i$ as the slowest left-decaying mode. That the rates are attained is not proved here; the program tests it to 5% on random three-orbital leads.

Put $\lambda=e^{ik-\kappa}$ with $k,\kappa$ real, multiply (10) by $u^\dagger$ and take the imaginary part. With $w=he^{ik}$ it reads $e^{-\kappa}\,\mathrm{Im}\,w-e^{\kappa}\,\mathrm{Im}\,w=\eta$, or $-2\sinh\kappa\,\mathrm{Im}\,w=\eta$. Since $|w|\le W/4$, every mode has $\sinh|\kappa|\ge2\eta/W$. For small $\eta$, (10) is $E_b(k)=z$ continued to complex $k$, and for a nondegenerate band $b$ three regimes follow.

- If $E_b(k_0)=E$ with velocity $v\ne0$, then $v\,\delta k+\tfrac12E_b''\delta k^2+\dots=i\eta$ gives $\delta k=i\eta/v$ plus a real second-order term, so $|\kappa|=\eta/|v|+O(\eta^3)$. The fastest wave decays most slowly, and $n$ grows as $\log_2(1/\eta)$.
- At a quadratic band edge with no other propagating band, $\delta k^2=2i\eta/E_b''$ gives $|\kappa|\approx\sqrt{\eta/|E_b''|}$, and $n$ grows as $\tfrac12\log_2(1/\eta)$.
- In a gap $\kappa$ stays finite as $\eta\to0$, and $\eta$ can affect $n$ only through the prefactor of the exponential.

Decimation has been shown to double the slab thickness at each step, with bounds on the truncation error and the number of steps, and with a decay rate of the couplings at least that of the slowest evanescent mode. What remains is to solve the single-orbital chain in closed form, to examine round-off, and to test the results on numerical examples, including a lead with two inequivalent surfaces.
